# Thickness of an Aluminium Film from a Picosecond Acoustic Echo: verification in Python

```python
"""Thickness of an aluminium film from a picosecond acoustic echo.

Result under test: d = v*t/2, where d is the film thickness, v the
longitudinal sound speed and t the delay from sudden heating to the centre
of the first echo. The test integrates Newton's law for a layered chain of
masses and springs, and reads the echo time from the simulated signal.
Internal units: nm, ps, nm/ps; densities in kg/m^3. Stress is in units of
the largest thermal stress. Material parameters are rough typical values.
"""
import numpy as np
from scipy import constants

SPEED_UNIT = constants.pico / constants.nano      # m/s to nm/ps
speed_m_s = 6420.0
echo_ps = 25.0
v_al = speed_m_s * SPEED_UNIT
rho_al = 2700.0
silicon = (2330.0, 8430.0 * SPEED_UNIT)           # density, speed
silica = (2200.0, 5970.0 * SPEED_UNIT)
rigid = (2330.0e6, 8430.0 * SPEED_UNIT)           # nearly immovable
oxide = (3000.0, 7000.0 * SPEED_UNIT)
heat_depth = 10.0
probe_depth = 7.0
oxide_nm = 3.0
stress_rise_ps = 0.3
warming_K = 50.0
speed_slope_per_K = -1.6e-4
FINE = (0.03125, 0.999)       # cell in nm, time step over stability limit
COARSE = (0.125, 0.95)


def exponential_heat(z):
    return np.exp(-z / heat_depth)


def gaussian_heat(z):
    return np.exp(-(z / 15.0) ** 2)


def buried_heat(z):
    return z / 4.0 * np.exp(1.0 - z / 4.0)


def plain_probe(z):
    return np.exp(-z / probe_depth)


def oscillating_probe(z):
    return np.exp(-z / probe_depth) * np.cos(1.0 + 0.1 * z)


def simulate(film, substrate=silicon, heat=exponential_heat,
             probe=plain_probe, top_oxide=0.0, rise=0.0, t_end=34.0,
             grid=FINE):
    """Return times, probe signal, depths in the film and final film stress."""
    cell, step_ratio = grid
    transit = cell / v_al
    dt = step_ratio * transit
    n_film = int(round(film / cell))
    n_ox = int(round(top_oxide / (oxide[1] * transit)))
    n_sub = int(130.0 / (substrate[1] * transit))
    ox_cell = top_oxide / n_ox if n_ox else 0.0
    counts = [n_ox, n_film, n_sub]
    size = np.repeat([ox_cell, film / n_film, substrate[1] * transit], counts)
    rho = np.repeat([oxide[0], rho_al, substrate[0]], counts)
    speed = np.repeat([oxide[1], v_al, substrate[1]], counts)
    assert dt <= np.min(size / speed)             # stable integration
    spring_step = dt * rho * speed ** 2 / size
    half_mass = 0.5 * rho * size
    mass = np.append(half_mass, 0.0) + np.append(0.0, half_mass)
    kick = dt / mass
    in_film = slice(n_ox, n_ox + n_film)
    z = (np.arange(n_film) + 0.5) * film / n_film
    source = np.zeros(len(size))
    source[in_film] = heat(z)
    weight = probe(z) * film / n_film
    padded = np.zeros(len(size) + 2)              # free ends carry no stress
    stress = padded[1:-1]
    if rise == 0.0:
        stress -= source
    velocity = np.zeros(len(size) + 1)
    steps = int(t_end / dt)
    times = dt * np.arange(1, steps + 1)
    signal = np.empty(steps)
    for n in range(steps):
        change = kick * (padded[1:] - padded[:-1])
        velocity += 0.5 * change if n == 0 else change    # starts at rest
        stress += spring_step * (velocity[1:] - velocity[:-1])
        if rise > 0.0:
            gain = np.exp(-n * dt / rise) - np.exp(-(n + 1) * dt / rise)
            stress -= source * gain
        signal[n] = weight @ stress[in_film]
    return times, signal, z, stress[in_film]


def echo_peak(times, signal):
    """Time and height of the strongest feature after the first pulse left."""
    late = np.where(times > 14.0)[0]
    k = late[np.argmax(np.abs(signal[late]))]
    return times[k], signal[k]


def asymmetry(times, signal, centre):
    """Largest difference of mirrored signal values, relative to the peak."""
    offset = np.linspace(0.0, 5.0, 201)
    after = np.interp(centre + offset, times, signal)
    before = np.interp(centre - offset, times, signal)
    return np.max(np.abs(after - before)) / np.max(np.abs(after))


# The thickness and its sensitivity to the rounded echo time
thickness = v_al * echo_ps / 2
thin, thick = v_al * (echo_ps - 0.5) / 2, v_al * (echo_ps + 0.5) / 2
assert abs(thickness - 80.0) < 0.5 and thin < 80.0 < thick

# Shape of the departing pulse, for heating that vanishes at the surface
t_run, _, depth, stress_now = simulate(thickness, heat=buried_heat, t_end=6.0)
travel = v_al * t_run[-1]


def odd_heat(x):
    return np.sign(x) * buried_heat(np.abs(x))


pulse = -0.5 * (odd_heat(depth - travel) + odd_heat(depth + travel))
pulse_error = np.max(np.abs(stress_now - pulse))
assert pulse_error < 0.02                         # finite cell size

# The echo is symmetric about its centre for several profiles; what remains
# is an error of the grid and must shrink when the grid is refined
profiles = {
    "plain": {},
    "Gaussian heating": {"heat": gaussian_heat},
    "oscillating probe": {"probe": oscillating_probe},
}
runs, asym, asym_coarse = {}, {}, {}
for name, options in profiles.items():
    runs[name] = simulate(thickness, **options)[:2]
    coarse_run = simulate(thickness, grid=COARSE, **options)[:2]
    asym[name] = asymmetry(*runs[name], echo_ps)
    asym_coarse[name] = asymmetry(*coarse_run, echo_ps)
    assert asym[name] < 0.05                      # finite cell size
    assert asym[name] < 0.5 * asym_coarse[name]

# Thickness recovered from simulated echoes of films of known thickness
base_time, base_height = echo_peak(*runs["plain"])
gauss_time, _ = echo_peak(*runs["Gaussian heating"])
assert abs(base_time - echo_ps) < 0.1
assert abs(gauss_time - echo_ps) < 0.1
recovered = {}
for film in (60.0, thickness, 100.0):
    time = base_time if film == thickness else echo_peak(*simulate(film)[:2])[0]
    recovered[film] = v_al * time / 2
    assert abs(recovered[film] - film) < 0.3      # time step and dispersion

# Reflection coefficient: echo height relative to a nearly rigid substrate
_, rigid_height = echo_peak(*simulate(thickness, substrate=rigid)[:2])
reflection = {}
for name, sub in (("silicon", silicon), ("silica", silica)):
    time, height = echo_peak(*simulate(thickness, substrate=sub)[:2])
    z_sub, z_film = sub[0] * sub[1], rho_al * v_al
    formula = (z_sub - z_film) / (z_sub + z_film)
    reflection[name] = (formula, height / rigid_height)
    assert abs(height / rigid_height - formula) < 0.005
    assert abs(time - echo_ps) < 0.1
assert reflection["silicon"][0] > 0 > reflection["silica"][0]

# Neglected effect: native oxide
ox_time, _ = echo_peak(*simulate(thickness, top_oxide=oxide_nm)[:2])
oxide_delay = ox_time - base_time
oxide_transit = 2 * oxide_nm / oxide[1]
assert abs(oxide_delay - oxide_transit) < 0.1

# Neglected effect: gradual build-up of the thermal stress
slow_run = simulate(thickness, rise=stress_rise_ps)[:2]
rise_delay = echo_peak(*slow_run)[0] - base_time
assert 0.0 < rise_delay < stress_rise_ps
assert asymmetry(*slow_run, echo_ps) > 2 * max(asym.values())

# Neglected effect: crystal direction, from the Christoffel matrix
c11, c12, c44 = 107.0, 61.0, 28.0                 # GPa


def crystal_speed(direction):
    n = np.array(direction, float)
    n /= np.linalg.norm(n)
    matrix = (c12 + c44) * np.outer(n, n)
    np.fill_diagonal(matrix, c11 * n ** 2 + c44 * (1 - n ** 2))
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1] * constants.giga / rho_al)


v100, v110, v111 = [crystal_speed(n) for n in ((1, 0, 0), (1, 1, 0), (1, 1, 1))]
v111_closed = np.sqrt((c11 + 2 * c12 + 4 * c44) / 3 * constants.giga / rho_al)
assert abs(v111 - v111_closed) < 1e-6 * v111
d100, d111 = [v * SPEED_UNIT * echo_ps / 2 for v in (v100, v111)]

effects = {
    "native oxide": v_al * oxide_delay / 2,
    "stress build-up": v_al * rise_delay / 2,
    "crystal direction": max(abs(d100 - thickness), abs(d111 - thickness)),
    "warming": abs(speed_slope_per_K) * warming_K * thickness,
}
largest = max(effects, key=effects.get)

print(f"sound speed: {speed_m_s:.0f} m/s")
print(f"echo time: {echo_ps:.1f} ps")
print(f"round-trip path: {v_al * echo_ps:.1f} nm")
print(f"film thickness: {thickness:.2f} nm")
to_angstrom = constants.nano / constants.angstrom
print(f"film thickness converted: {thickness * to_angstrom:.1f} angstrom")
print(f"thickness for echo 0.5 ps earlier: {thin:.1f} nm")
print(f"thickness for echo 0.5 ps later: {thick:.1f} nm")
print(f"heating depth without hot-electron spread, rough: {heat_depth:.0f} nm")
print(f"probe depth, rough: {probe_depth:.0f} nm")
print(f"heating at substrate without hot-electron spread: {exponential_heat(thickness):.1e} of surface")
print(f"pulse shape, largest error: {pulse_error:.4f} of peak thermal stress")
for film, value in recovered.items():
    print(f"simulated film {film:.2f} nm, recovered: {value:.2f} nm")
print(f"simulated echo time: {base_time:.2f} ps")
print(f"echo time, Gaussian heating: {gauss_time:.2f} ps")
print(f"cell size, coarse and fine: {COARSE[0]:.3f}, {FINE[0]:.5f} nm")
for name in profiles:
    print(f"echo asymmetry, {name}, coarse and fine: "
          f"{asym_coarse[name]:.4f}, {asym[name]:.4f} of peak")
print(f"density of aluminium, rough: {rho_al:.0f} kg/m^3")
for name, sub in (("silicon", silicon), ("silica", silica)):
    print(f"{name}, rough: {sub[0]:.0f} kg/m^3, {sub[1] / SPEED_UNIT:.0f} m/s")
    print(f"reflection at {name}, formula: {reflection[name][0]:.4f}")
    print(f"reflection at {name}, simulated: {reflection[name][1]:.4f}")
print(f"oxide thickness, rough: {oxide_nm:.1f} nm")
print(f"oxide, rough: {oxide[0]:.0f} kg/m^3, {oxide[1] / SPEED_UNIT:.0f} m/s")
print(f"oxide round-trip time: {oxide_transit:.2f} ps")
print(f"echo delay by oxide, simulated: {oxide_delay:.2f} ps")
print(f"metal thickness with oxide: {thickness - effects['native oxide']:.1f} nm")
print(f"stress rise time, rough: {stress_rise_ps:.1f} ps")
print(f"echo delay by stress rise, simulated without heat conduction: {rise_delay:.2f} ps")
print(f"elastic constants C11, C12, C44, rough: {c11:.0f}, {c12:.0f}, {c44:.0f} GPa")
print(f"speed along 100, 110, 111: {v100:.0f}, {v110:.0f}, {v111:.0f} m/s")
print(f"thickness if grains along 100: {d100:.1f} nm")
print(f"thickness if grains along 111: {d111:.1f} nm")
print(f"film warming assumed: {warming_K:.0f} K")
print(f"relative speed change, rough: {speed_slope_per_K:.1e} per K")
for name, value in effects.items():
    print(f"thickness error from {name}: {value:.2f} nm")
print(f"largest of these four effects: {largest}")
print("tests ok")
```

It prints:

```
sound speed: 6420 m/s
echo time: 25.0 ps
round-trip path: 160.5 nm
film thickness: 80.25 nm
film thickness converted: 802.5 angstrom
thickness for echo 0.5 ps earlier: 78.6 nm
thickness for echo 0.5 ps later: 81.9 nm
heating depth without hot-electron spread, rough: 10 nm
probe depth, rough: 7 nm
heating at substrate without hot-electron spread: 3.3e-04 of surface
pulse shape, largest error: 0.0000 of peak thermal stress
simulated film 60.00 nm, recovered: 60.00 nm
simulated film 80.25 nm, recovered: 80.26 nm
simulated film 100.00 nm, recovered: 100.01 nm
simulated echo time: 25.00 ps
echo time, Gaussian heating: 25.00 ps
cell size, coarse and fine: 0.125, 0.03125 nm
echo asymmetry, plain, coarse and fine: 0.0400, 0.0004 of peak
echo asymmetry, Gaussian heating, coarse and fine: 0.0301, 0.0003 of peak
echo asymmetry, oscillating probe, coarse and fine: 0.1403, 0.0012 of peak
density of aluminium, rough: 2700 kg/m^3
silicon, rough: 2330 kg/m^3, 8430 m/s
reflection at silicon, formula: 0.0624
reflection at silicon, simulated: 0.0624
silica, rough: 2200 kg/m^3, 5970 m/s
reflection at silica, formula: -0.1378
reflection at silica, simulated: -0.1378
oxide thickness, rough: 3.0 nm
oxide, rough: 3000 kg/m^3, 7000 m/s
oxide round-trip time: 0.86 ps
echo delay by oxide, simulated: 0.86 ps
metal thickness with oxide: 77.5 nm
stress rise time, rough: 0.3 ps
echo delay by stress rise, simulated without heat conduction: 0.18 ps
elastic constants C11, C12, C44, rough: 107, 61, 28 GPa
speed along 100, 110, 111: 6295, 6441, 6488 m/s
thickness if grains along 100: 78.7 nm
thickness if grains along 111: 81.1 nm
film warming assumed: 50 K
relative speed change, rough: -1.6e-04 per K
thickness error from native oxide: 2.75 nm
thickness error from stress build-up: 0.58 nm
thickness error from crystal direction: 1.56 nm
thickness error from warming: 0.64 nm
largest of these four effects: native oxide
tests ok
```
